**Maximum capillary cluster size of flexible nanopillars**

The program tests the law N_max = (36Λ/π)^(2/3) with Λ = γh⁴/(E d³ g²), where γ is the surface tension, h the pillar height, E Young's modulus, d the diameter and g the gap between neighbours. N_max is the size of the largest square cluster that cannot lower its energy by splitting along a row, in the limit of large clusters and complete wetting. The law also assumes lasting contact above the junction and no liquid-filled gap below it. This is an idealized limit that the worked example does not meet, since its last seam would lower its energy by opening into a liquid-filled gap. Constrained finite-element beams confirm the bending energy and its separation into parts from inner and outer junctions, and sampled convex hulls confirm the saved perimeter and the small extra liquid volume. Explicit pillar sums with numerical minimization over the junction height confirm the prefactor and exponents for three unlike parameter sets, and the break-even law N = 27Λ/4 for one. A scan over all straight cuts parallel to the rows asserts that the middle cut is the weakest. In the worked example Λ = 500, the formula gives about 320 pillars, and the scan finds 289, a square of side 17. Fourfold merging, with a separate junction height for each step, stops at 256 pillars. The break-even size of 3375 holds only for one common junction height; with nested heights, far larger clusters still lie below upright pillars in energy.

## Verification by program

```python
# Result under test: the largest square capillary cluster of flexible pillars that
# cannot lower its energy by splitting along a row holds
#     N_max = (36*Lam/pi)**(2/3),   Lam = gamma*h**4 / (E * d**3 * g**2).
# d diameter, h height, E Young's modulus, gamma liquid surface tension,
# p lattice period, g = p - d gap, I second moment of the circular section.
# Two bundles join above a height s; below s their pillars bend.
# m_star = (9*Lam/(2*pi))**(1/3) is the largest half-width that still merges.
# Wetting is complete; touching pillars hold liquid inside their convex hull.
# Contact above s is assumed to last, with no liquid-filled gap below s.
from functools import lru_cache
import numpy as np
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.spatial import ConvexHull

PI = np.pi


def half_row_energy(m, inner, outer, gap, elements=10):
    """Bending energy (EI = 1, height 1) of m beams on one side of a midplane.
    Neighbours touch above 'inner'; the row touches its mirror image above
    'outer' (None: the two halves stay apart). Hermite beam elements."""
    le = 1.0 / elements
    ke = np.array([[12, 6*le, -12, 6*le],
                   [6*le, 4*le**2, -6*le, 2*le**2],
                   [-12, -6*le, 12, -6*le],
                   [6*le, 2*le**2, -6*le, 4*le**2]]) / le**3
    one = np.zeros((2*elements + 2, 2*elements + 2))
    for e in range(elements):
        one[2*e:2*e+4, 2*e:2*e+4] += ke
    one = one[2:, 2:]                      # clamped base
    size = 2 * elements
    stiff = np.kron(np.eye(m), one)
    rows, values = [], []
    for node in range(1, elements + 1):
        for comp in (0, 1):                # deflection, slope
            k = 2 * (node - 1) + comp
            if node >= round(inner * elements):
                for j in range(m - 1):
                    row = np.zeros(m * size)
                    row[(j+1)*size + k], row[j*size + k] = 1, -1
                    rows.append(row)
                    values.append(-gap if comp == 0 else 0.0)
            if outer is not None and node >= round(outer * elements):
                row = np.zeros(m * size)
                row[k] = 1
                rows.append(row)
                values.append(-gap / 2 if comp == 0 else 0.0)
    a = np.array(rows)
    c = len(values)
    system = np.block([[stiff, a.T], [a, np.zeros((c, c))]])
    rhs = np.concatenate([np.zeros(m * size), values])
    u = np.linalg.solve(system, rhs)[:m * size]
    return 0.5 * u @ stiff @ u


@lru_cache(maxsize=None)
def hull(m, n):
    """Perimeter and area of the convex hull of m x n touching unit discs."""
    t = np.arange(64) * 2 * PI / 64
    x, y = np.meshgrid(np.arange(m), np.arange(n), indexing="ij")
    px = (x.reshape(-1, 1) + 0.5 * np.cos(t)).ravel()
    py = (y.reshape(-1, 1) + 0.5 * np.sin(t)).ravel()
    shape = ConvexHull(np.column_stack([px, py]))
    return shape.area, shape.volume


@lru_cache(maxsize=None)
def spread(m, n):
    """Sum of squared distances of m x n unit-lattice sites from their centre."""
    x, y = np.meshgrid(np.arange(m), np.arange(n), indexing="ij")
    return float(((x - x.mean())**2 + (y - y.mean())**2).sum())


def second_moment(d):
    r = 0.5
    val = quad(lambda x: 2 * x**2 * np.sqrt(max(r*r - x*x, 0.0)), -r, r)[0]
    return val * d**4


# single beam: shift 1 (gap 2), kept vertical at its top
BEAM = half_row_energy(1, 1.0, 1.0, 2.0)
assert abs(BEAM - 6) < 1e-8

# decoupling: inner junction lower than the outer one, several columns
for m, s_in, s_out in ((2, 0.4, 0.7), (3, 0.5, 0.8), (4, 0.3, 0.9)):
    cost = 2 * (half_row_energy(m, s_in, s_out, 0.1)
                - half_row_energy(m, s_in, None, 0.1))
    assert abs(cost / (3 * m**3 * 0.1**2 / s_out**3) - 1) < 1e-6

# seam: saved perimeter and extra liquid (tolerance: 64-sided discs)
for m, n in ((1, 1), (2, 3), (3, 6), (5, 4)):
    saved = 2 * hull(m, n)[0] - hull(2*m, n)[0]
    extra = hull(2*m, n)[1] - 2 * hull(m, n)[1]
    assert abs(saved - (2*n + PI - 4)) < 5e-3
    assert abs(extra - (1 - PI/4)) < 5e-3


def cut_terms(m1, m2, n, E, gamma, d, g):
    """C and W in dE(s) = C/s^3 - W*(h - s), from pillar sums and hulls."""
    rise = spread(m1 + m2, n) - spread(m1, n) - spread(m2, n)
    seam = hull(m1, n)[0] + hull(m2, n)[0] - hull(m1 + m2, n)[0]
    return BEAM * E * second_moment(d) * g**2 * rise, gamma * d * seam


def best_join(C, W, h):
    """Numerical minimum of dE over the junction height s between 0 and h."""
    f = lambda x: C / (W * h) / (x * h)**3 - (1 - x)
    r = minimize_scalar(f, bounds=(0.01, 1.0), method="bounded",
                        options={"xatol": 1e-9})
    return r.x * h, r.fun * W * h


def threshold_height(C, W):
    """Smallest h for which some s gives dE <= 0."""
    unit = (C / W)**0.25
    r = minimize_scalar(lambda x: x + 1 / x**3, bounds=(0.1, 10),
                        method="bounded", options={"xatol": 1e-9})
    return r.fun * unit


def group(E, gamma, d, g, h):
    return gamma * h**4 / (E * d**3 * g**2)


# prefactor and all exponents, for unlike parameter sets, at large side
sets = [(1e11, 0.02, 40e-9, 10e-9), (3e9, 0.07, 90e-9, 55e-9),
        (4e10, 0.03, 15e-9, 31e-9)]
for E_, ga_, d_, g_ in sets:
    ratio = []
    for L in (24, 48):
        h_ = threshold_height(*cut_terms(L//2, L//2, L, E_, ga_, d_, g_))
        ratio.append(L**2 / (36 * group(E_, ga_, d_, g_, h_) / PI)**(2/3))
    limit_main = 2 * ratio[1] - ratio[0]   # removes the 1/side correction
    assert abs(limit_main - 1) < 2e-3

# whole cluster against upright pillars, one common junction height
E_, ga_, d_, g_ = sets[0]
ratio, heights = [], []
for L in (24, 48):
    C_ = BEAM * E_ * second_moment(d_) * g_**2 * spread(L, L)
    W_ = ga_ * d_ * (L**2 * PI - hull(L, L)[0])
    heights.append(threshold_height(C_, W_))
    ratio.append(L**2 / (27 * group(E_, ga_, d_, g_, heights[-1]) / 4))
limit_even = 2 * ratio[1] - ratio[0]
assert abs(limit_even - 1) < 5e-3

# worked example (round model parameters)
E, gamma, d, p, h = 100e9, 0.020, 40e-9, 50e-9, 2e-6
g = p - d
Lam = group(E, gamma, d, g, h)
m_star = (9 * Lam / (2 * PI))**(1/3)
N_max = (36 * Lam / PI)**(2/3)
print(f"Young's modulus E = {E/1e9:.0f} GPa")
print(f"surface tension gamma = {gamma*1e3:.0f} mN/m")
print(f"diameter d = {d*1e9:.0f} nm, period p = {p*1e9:.0f} nm, gap g = {g*1e9:.0f} nm")
print(f"height h = {h*1e9:.0f} nm, aspect ratio h/d = {h/d:.0f}")
print(f"second moment I = {second_moment(d)*1e36:.4e} nm^4")
print(f"Lambda = {Lam:.1f} (dimensionless)")
print(f"limiting half-width m* = {m_star:.2f} pillars, side 2m* = {2*m_star:.2f} pillars")
print(f"N_max from formula = {N_max:.1f} pillars")

# scan every cut parallel to the rows, for squares of growing side
largest = 1
for L in range(2, 40):
    gains = [best_join(*cut_terms(k, L - k, L, E, gamma, d, g), h)[1]
             for k in range(1, L)]
    weakest = int(np.argmax(gains)) + 1
    assert abs(weakest - L / 2) <= 0.5     # the middle cut is the weakest
    if max(gains) > 0:
        break
    largest = L
assert 0 <= 2 * m_star - largest < 1.5
print(f"largest side stable against all row cuts = {largest}, N = {largest**2} pillars")

for L in (largest, largest + 1):
    k = L // 2
    C, W = cut_terms(k, L - k, L, E, gamma, d, g)
    s, dE = best_join(C, W, h)
    assert abs(s / (3 * C / W)**0.25 - 1) < 1e-4
    assert abs(dE + W * (h - 4 * s / 3)) < 1e-6 * W * h
    assert (dE < 0) == (s < 0.75 * h)
    print(f"side {L}, cut {k}|{L-k}: junction s = {s*1e9:.1f} nm, s/h = {s/h:.4f}")
    print(f"  bending {C/s**3*1e18:.2f} aJ, surface saved {W*(h-s)*1e18:.2f} aJ, "
          f"sum {dE*1e18:.2f} aJ")

# the halves' own junction may lie slightly higher than the last seam's optimum
k = largest // 2
C, W = cut_terms(k, largest - k, largest, E, gamma, d, g)
s_free, dE_free = best_join(C, W, h)
s_half = max(best_join(*cut_terms(k, largest - k, q, E, gamma, d, g), h)[0]
             for q in (k, largest - k))
s_used = max(s_free, s_half)
dE_used = C / s_used**3 - W * (h - s_used)
assert dE_used < 0
print(f"inner junction of the halves = {s_half*1e9:.1f} nm")
print(f"last-seam energy with that junction height = {dE_used*1e18:.2f} aJ")

# growth by fourfold merging: a x a -> 2a x 2a
print("fourfold growth: side, junction s/h, energy per pillar (upright = 0)")
energy, chain, joins, slope = 0.0, {1: 0.0}, [], 0.0
a = 1
while a <= 16:
    C = BEAM * E * second_moment(d) * g**2 * (spread(2*a, 2*a) - 4*spread(a, a))
    W = gamma * d * (4 * hull(a, a)[0] - hull(2*a, 2*a)[0])
    s, dE = best_join(C, W, h)
    energy += dE / (2 * a)**2
    chain[2*a] = energy
    joins.append(s)
    if dE < 0:
        slope += np.sqrt(2) * 1.5 * (a * g / 2) / s
    print(f"  side {2*a:2d}: s/h = {s/h:.3f}, energy = {energy*1e18:.1f} aJ")
    a *= 2
assert all(x < y for x, y in zip(joins, joins[1:]))
best_side = min(chain, key=chain.get)
assert m_star < best_side <= 2 * m_star
assert chain[best_side] < chain[2 * best_side] < 0   # bound, yet better divided
print(f"growth stops at side {best_side}, N = {best_side**2} pillars")
print(f"break-even size 27*Lambda/4 (one common junction height) = {27*Lam/4:.0f} pillars")
print(f"upper estimate of corner-pillar slope = {slope:.3f} (dimensionless)")
assert slope < 0.3
print(f"N_max factor for doubled height = {2**(8/3):.2f}")
print(f"numerical/formula N_max, large-side limit = {limit_main:.4f}")
print(f"numerical/formula break-even N, large-side limit = {limit_even:.4f}")
print("PASS")
```

Running it gives:

```
Young's modulus E = 100 GPa
surface tension gamma = 20 mN/m
diameter d = 40 nm, period p = 50 nm, gap g = 10 nm
height h = 2000 nm, aspect ratio h/d = 50
second moment I = 1.2566e+05 nm^4
Lambda = 500.0 (dimensionless)
limiting half-width m* = 8.95 pillars, side 2m* = 17.89 pillars
N_max from formula = 320.2 pillars
largest side stable against all row cuts = 17, N = 289 pillars
side 17, cut 8|9: junction s = 1451.4 nm, s/h = 0.7257
  bending 12827.06 aJ, surface saved 14543.36 aJ, sum -1716.30 aJ
side 18, cut 9|9: junction s = 1515.8 nm, s/h = 0.7579
  bending 14204.10 aJ, surface saved 13612.23 aJ, sum 591.87 aJ
inner junction of the halves = 1462.2 nm
last-seam energy with that junction height = -1712.10 aJ
fourfold growth: side, junction s/h, energy per pillar (upright = 0)
  side  2: s/h = 0.160, energy = -1706.4 aJ
  side  4: s/h = 0.255, energy = -2592.6 aJ
  side  8: s/h = 0.419, energy = -2917.4 aJ
  side 16: s/h = 0.697, energy = -2944.7 aJ
  side 32: s/h = 1.000, energy = -2824.0 aJ
growth stops at side 16, N = 256 pillars
break-even size 27*Lambda/4 (one common junction height) = 3375 pillars
upper estimate of corner-pillar slope = 0.186 (dimensionless)
N_max factor for doubled height = 6.35
numerical/formula N_max, large-side limit = 1.0000
numerical/formula break-even N, large-side limit = 0.9990
PASS
```
